Dear colleague,

For your lead contact on diamond between 100 K and 300 K, I model the thermal boundary conductance as an elastic term that saturates plus an inelastic term that becomes linear in temperature. When $k_BT$ is large compared with $2\hbar\omega_m$, where $\omega_m$ is the highest lead phonon frequency, the leading terms are
\begin{equation}\label{main}
\begin{aligned}
G&=G_h+G_3,\qquad G_h=\frac{k_B}{A}\int_0^{\omega_m}\frac{d\omega}{2\pi}\,\mathcal T(\omega),\\
G_3&=\frac{\pi k_B^2\Phi^2T}{8\sigma mM^2}\int_0^{\omega_m}\!\!\int_0^{\omega_m}\!d\omega\,d\omega'\,
\frac{\rho_1(\omega)\rho_1(\omega')\rho_2(\omega+\omega')}{\omega^2\omega'^2}.
\end{aligned}
\end{equation}
I derive this twice, first by counting phonons and then from classical forces.

\section*{Model and conventions}

Lead is side 1, at temperature $T_1$, and diamond is side 2, at $T_2$. Heat flow from lead to diamond is positive, and $G$ is the heat flux divided by $T_1-T_2$ as this difference tends to zero. All frequencies are angular.

The interface of area $A$ consists of $A/\sigma$ bonds, each occupying an area $\sigma$. A bond joins a lead atom of mass $M$ and normal displacement $u$ to a carbon atom of mass $m$ and normal displacement $v$. I assume that each bond has its own independent phonon bath on either side, so the bond conductances add. The Hamiltonian per bond is
\begin{equation}\label{ham}
H=H_1+H_2-\kappa uv+\tfrac12\Phi u^2v .
\end{equation}
The harmonic baths $H_1$ and $H_2$ include the terms of the bond in $u^2$ and $v^2$. Other cubic terms are left out of the model.

The local densities of modes $\rho_1$ and $\rho_2$ each integrate to one. The lead density vanishes above $\omega_m$, and the diamond spectrum extends beyond $2\omega_m$. The function $\mathcal T(\omega)$ is the transmission summed over the whole area, $\mathcal T=(A/\sigma)\mathcal T_b$, with $\mathcal T_b$ the transmission of one bond.

The inelastic channel consists of two lead phonons merging into one diamond phonon, and the reverse process:
\begin{equation}\label{energy}
\omega_1+\omega_1'=\omega_2 .
\end{equation}
The symbol $G_3$ denotes this channel alone. The same coupling also has a difference channel, $\omega_1-\omega_1'=\omega_2$, which I evaluate separately below.

\section*{First derivation: phonon counting}

\textbf{Elastic part.} A phonon channel with occupation $n$ and group velocity $d\omega/dk$ brings the energy $\hbar\omega\,n\,d\omega/2\pi$ to the interface per unit time. In a harmonic system with time-reversal symmetry the summed transmission is the same in both directions. The net flux is therefore
\begin{equation}\label{landauer}
q_h=\frac1A\int_0^{\omega_m}\frac{d\omega}{2\pi}\,\hbar\omega\,\mathcal T(\omega)\,[n(\omega,T_1)-n(\omega,T_2)],
\end{equation}
with $n(\omega,T)=1/(e^{\hbar\omega/k_BT}-1)$. The upper limit is $\omega_m$ because lead has no mode above it. Linearising in $T_1-T_2$ gives
\begin{equation}\label{elastic}
G_h(T)=\frac{k_B}{A}\int_0^{\omega_m}\frac{d\omega}{2\pi}\,\mathcal T(\omega)
\left[\frac{x/2}{\sinh(x/2)}\right]^2,\qquad x=\frac{\hbar\omega}{k_BT}.
\end{equation}
The bracket tends to one for small $x$, which yields the saturated term in \eqref{main}.

To find $\mathcal T_b$ at lowest order in $\kappa$, expand the displacements in modes,
\begin{equation}\label{modes}
u=\sum_i c_i(a_i+a_i^\dagger),\quad c_i^2=\frac{\hbar e_i^2}{2M\omega_i},\qquad
v=\sum_k d_k(b_k+b_k^\dagger),\quad d_k^2=\frac{\hbar f_k^2}{2m\omega_k},
\end{equation}
where $\sum_i e_i^2=\sum_k f_k^2=1$. The golden rule for $-\kappa uv$ gives a net transfer rate $(2\pi/\hbar)\kappa^2c_i^2d_k^2(n_i-n_k)\,\delta(\hbar\omega_i-\hbar\omega_k)$. Multiplying by $\hbar\omega$, summing over modes and comparing with \eqref{landauer} gives
\begin{equation}\label{weak}
\mathcal T_b(\omega)=\frac{\pi^2\kappa^2\rho_1(\omega)\rho_2(\omega)}{Mm\,\omega^2}.
\end{equation}

\textbf{Inelastic part.} Insert \eqref{modes} into $\tfrac12\Phi u^2v$. For two different lead modes $i,j$ and a diamond mode $k$, the two orderings of the lead operators cancel the factor $\tfrac12$. The amplitude of $a_ia_jb_k^\dagger$ is thus $V_3=\Phi c_ic_jd_k$. Pairs with $i=j$ carry no weight in a continuous spectrum. The net rate of merging events is
\begin{equation}\label{golden}
\begin{aligned}
\Gamma={}&\frac{2\pi}{\hbar}|V_3|^2\,\delta(\hbar\omega_1+\hbar\omega_1'-\hbar\omega_2)\\
&\times\big[n_1n_1'(n_2+1)-(n_1+1)(n_1'+1)n_2\big].
\end{aligned}
\end{equation}
The lead occupations belong to $T_1$ and the diamond occupation to $T_2$. Since $(n+1)/n=e^{\hbar\omega/k_BT}$, energy conservation \eqref{energy} fixes the ratio of the second product to the first as
\begin{equation}\label{ratio}
\exp\!\left[\frac{\hbar\omega_2}{k_B}\left(\frac1{T_1}-\frac1{T_2}\right)\right]
\simeq 1-\frac{\hbar\omega_2(T_1-T_2)}{k_BT^2}.
\end{equation}
The bracket in \eqref{golden} is then $n_1n_1'(n_2+1)\,\hbar\omega_2(T_1-T_2)/(k_BT^2)$ to first order.

Each event carries $\hbar\omega_2$ across the interface, which supplies a second factor $\hbar\omega_2$:
\begin{equation}\label{sum}
\begin{aligned}
G_3(T)={}&\frac1\sigma\,\frac{2\pi}{\hbar}\,\frac12\sum_{ijk}|V_3|^2\,
\frac{(\hbar\omega_2)^2n_1n_1'(n_2+1)}{k_BT^2}\\
&\times\delta(\hbar\omega_1+\hbar\omega_1'-\hbar\omega_2).
\end{aligned}
\end{equation}
The factor $\tfrac12$ prevents double counting of lead pairs. Energy conservation also allows the occupation factor to be written symmetrically. With $x_1$, $x_1'$ and $x_2=x_1+x_1'$ the three values of $\hbar\omega/k_BT$,
\begin{equation}\label{sinh}
n_1n_1'(n_2+1)=\frac{1}{8\sinh(x_1/2)\sinh(x_1'/2)\sinh(x_2/2)} .
\end{equation}
At high temperature this becomes $(k_BT)^3/(\hbar^3\omega_1\omega_1'\omega_2)$. The thermal weight in \eqref{sum} then becomes
\begin{equation}\label{weight}
\frac{(\hbar\omega_2)^2n_1n_1'(n_2+1)}{k_BT^2}\;\to\;\frac{k_B^2T\,\omega_2}{\hbar\,\omega_1\omega_1'} .
\end{equation}
So $G_3$ is proportional to $|V_3|^2T$. Inserting $c_i^2c_j^2d_k^2$ and replacing the mode sums by integrals over $\rho_1$ and $\rho_2$ cancels every $\hbar$ and gives the second term of \eqref{main}.

\section*{Second derivation: classical forces}

This route uses no phonon occupations and no transition rates. Fourier components vary as $e^{-i\omega t}$. A force $f$ on a coordinate $X$ produces the response $\chi f$, with $\chi=\chi'+i\chi''$, and $S_X(\omega)$ is the Fourier transform of the correlation function of the fluctuations of $X$. In equilibrium at temperature $T$, the classical fluctuation--dissipation theorem states
\begin{equation}\label{fdt}
S_X(\omega)=\frac{2k_BT}{\omega}\,\chi_X''(\omega).
\end{equation}

\textbf{Elastic part.} Let $u_0$ and $v_0$ be the thermal motions of the uncoupled sides. With the linear spring present, $u=u_0+\chi_1\kappa v$ and $v=v_0+\chi_2\kappa u$. Solving these equations gives
\begin{equation}\label{solve}
u=\frac{u_0+\kappa\chi_1v_0}{D},\qquad v=\frac{v_0+\kappa\chi_2u_0}{D},\qquad D=1-\kappa^2\chi_1\chi_2 .
\end{equation}
The power delivered to diamond is $\kappa\langle u\dot v\rangle$. Because $u_0$ and $v_0$ are uncorrelated, it equals
\begin{equation}\label{power}
P_h=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\frac{\omega\kappa^2}{|D|^2}\,
\big(\chi_2''S_{u_0}-\chi_1''S_{v_0}\big).
\end{equation}
Applying \eqref{fdt} to each side at its own temperature gives
\begin{equation}\label{caroli}
P_h=k_B(T_1-T_2)\int_0^{\omega_m}\frac{d\omega}{2\pi}\,\mathcal T_b,\qquad
\mathcal T_b=\frac{4\kappa^2\chi_1''\chi_2''}{|D|^2}.
\end{equation}
Division by $\sigma$ gives the saturated term of \eqref{main}. The identity $|D|^2-4\kappa^2\chi_1''\chi_2''=|1-\kappa^2\chi_1\chi_2^*|^2$ shows that $\mathcal T_b\le1$. For harmonic baths and $\omega>0$,
\begin{equation}\label{chi}
\chi_1''=\frac{\pi\rho_1(\omega)}{2M\omega},\qquad \chi_2''=\frac{\pi\rho_2(\omega)}{2m\omega}.
\end{equation}
Setting $D=1$, the lowest order in $\kappa$, recovers \eqref{weak}.

\textbf{Inelastic part.} The cubic term exerts the force $F=-\tfrac12\Phi u^2$ on $v$. Its mean displaces $v$ statically and transfers no power, so only fluctuations enter. To second order in $\Phi$ there are two contributions to $\langle F\dot v\rangle$. The force noise of lead drives diamond, and the thermal motion of diamond drives a correlated response $\chi_Fv_0$ of the force. As in \eqref{power},
\begin{equation}\label{cubicpower}
P_3=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\omega\,\big(\chi_2''S_F-\chi_F''S_{v_0}\big)
=\Big(1-\frac{T_2}{T_1}\Big)\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,\omega\,\chi_2''S_F .
\end{equation}
The last step uses \eqref{fdt} for $F$ at $T_1$ and for $v_0$ at $T_2$.

The displacement of a harmonic bath is Gaussian, so the correlation function of $F$ is $C_F(t)=\tfrac12\Phi^2C_u(t)^2$. Equipartition gives
\begin{equation}\label{corr}
C_u(t)=\frac{k_BT_1}{M}\int_0^{\omega_m}d\omega\,\frac{\rho_1(\omega)}{\omega^2}\cos\omega t .
\end{equation}
Squaring $C_u$ produces products of two cosines, each being half a cosine at the sum frequency plus half a cosine at the difference frequency. Relation \eqref{fdt} is linear in the correlation function, so it holds for these two parts separately. For $\Omega>0$ the sum part is
\begin{equation}\label{noise}
S_F(\Omega)=\frac{\pi\Phi^2}{4}\left(\frac{k_BT_1}{M}\right)^2\!\int_0^{\omega_m}\!\!\int_0^{\omega_m}\!d\omega\,d\omega'\,
\frac{\rho_1(\omega)\rho_1(\omega')}{\omega^2\omega'^2}\,\delta(\Omega-\omega-\omega').
\end{equation}
Insert \eqref{noise} and $\chi_2''$ into \eqref{cubicpower}. Positive and negative frequencies contribute equally, and the result per bond is
\begin{equation}\label{bias}
P_3=\frac{\pi k_B^2\Phi^2}{8mM^2}\,T_1(T_1-T_2)\int_0^{\omega_m}\!\!\int_0^{\omega_m}\!d\omega\,d\omega'\,
\frac{\rho_1(\omega)\rho_1(\omega')\rho_2(\omega+\omega')}{\omega^2\omega'^2}.
\end{equation}
Dividing by $\sigma(T_1-T_2)$ and letting $T_1,T_2\to T$ reproduces $G_3$ in \eqref{main}. At finite bias, \eqref{bias} shows that the temperature of the lead side sets the inelastic conductance.

\section*{Numbers for the lead--diamond model}

I now assume Debye forms for the local densities, $\rho_1=3\omega^2/\omega_m^3$ and $\rho_2=3\omega^2/\omega_D^3$ up to their cutoffs. The cutoffs follow from compiled Debye temperatures, 105 K for lead (listed by Wikipedia) and 2250 K for diamond (R{\aa}sander 2015). The highest lead phonon energy is then $\hbar\omega_m=9.05$ meV. The merging channel reaches diamond modes up to 18.1 meV, below the diamond cutoff.

The double integral over $(\omega+\omega')^2$ equals $7\omega_m^4/6$, so the linear regime has
\begin{equation}\label{debye}
G_h=\frac{3\pi k_B\kappa^2}{2\sigma Mm\,\omega_D^3},\qquad
G_3=\frac{63\pi k_B^2\Phi^2T}{16\sigma mM^2\omega_m^2\omega_D^3}.
\end{equation}
Here \eqref{weak} was used for $\mathcal T_b$. Splitting the integral at $\omega_2=\omega_m$ shows that diamond modes above $\omega_m$ carry $11/14$ of this $G_3$. Elastic transmission cannot reach those modes.

The masses are 207.2 amu and 12.011 amu. The assumed bond parameters are $\kappa=2$ eV/\AA$^2$, $|\Phi|=10$ eV/\AA$^3$ and $\sigma=0.1$ nm$^2$. The table gives conductances in W\,cm$^{-2}$\,K$^{-1}$. Its second and third columns keep the full occupation factors of \eqref{elastic} and \eqref{sum}, while the last is the linear law \eqref{debye}.

\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $G_h(T)$ & $G_3(T)$ & linear $G_3$\\ \hline
100 & 361 & 47.0 & 53.1\\
200 & 376 & 103 & 106\\
300 & 379 & 157 & 159
\end{tabular}
\end{center}

The approach to the limits follows from expanding the hyperbolic functions. With $\Theta$ the Debye temperature of lead, the first correction multiplies $G_h$ by $1-\Theta^2/(20T^2)$ and the linear $G_3$ by $1-41\Theta^2/(360T^2)$. Over your temperature range the elastic term rises by 17.9 W\,cm$^{-2}$\,K$^{-1}$ and the inelastic term by 110 W\,cm$^{-2}$\,K$^{-1}$. A rising conductance alone therefore does not identify the inelastic channel.

The difference channel replaces $(\omega+\omega')^2$ by $(\omega-\omega')^2$ in the linear-regime integral. It adds one seventh of $G_3$ and stays below $\omega_m$. With both channels counted, the cubic conductance $G_c=\tfrac87G_3$ obeys
\begin{equation}\label{fit}
\frac{G_c}{G_h}=\frac{3\Phi^2k_BT}{\kappa^2M\omega_m^2}=\frac{\Phi^2\langle u^2\rangle}{\kappa^2},
\end{equation}
because \eqref{corr} gives $\langle u^2\rangle=3k_BT/(M\omega_m^2)$. The diamond mass and cutoff have dropped out. At 300 K the ratio is 0.478 for the assumed bond. If you fit $G=G_h+bT$ in the linear regime, $b/G_h$ gives $|\Phi|/\kappa$ within this model.

\section*{What each route assumes}

Both routes take the Hamiltonian \eqref{ham}, independent bonds, and harmonic baths held in equilibrium at $T_1$ and $T_2$. Both treat the cubic term to second order in $\Phi$, with $\kappa$ set to zero in that term. Products of one $\kappa$ and one $\Phi$ contain three lead displacements, whose Gaussian average vanishes, so the two conductances add at second order in the couplings.

The phonon route further assumes continuous spectra, golden-rule rates and a small temperature difference. It takes the high-temperature limit in its last step, so \eqref{elastic} and \eqref{sum} also cover temperatures where the linear law has not been reached. Its explicit transmission \eqref{weak} is limited to lowest order in $\kappa$.

The force route assumes classical motion from the start, which requires $k_BT$ to be large compared with the energy of every phonon taking part. It therefore gives the limits in \eqref{main} without their quantum corrections. In exchange, \eqref{caroli} holds for any $\kappa$ that leaves the coupled harmonic system stable, and \eqref{bias} holds for a finite temperature difference.

With best regards,\\
your colleague in theory